**Interface-trap conductance: the peak at ωτ = 1.98**

For a constant trap density D and a constant capture coefficient c, the program tests Gp/ω = e²D ln(1+x²)/(2x). Here x = ωτ, τ = 1/(c n0) is the shared capture time, and n0 is the equilibrium surface electron density. It asserts that direct sums over trap energies reproduce this law and the trap capacitance, and that the curve has a single maximum, found at x = 1.980 with height 0.402 e²D. It also steps the nonlinear rate equations in time under a gate voltage and asserts that the extracted loss and capacitance agree with the formulas; the largest relative deviation is 2.9e-5. A single level is asserted to relax in f0·τ, where f0 is its equilibrium occupation, and the depletion capacitance is compared with an integrated Poisson equation. For the silicon example the output gives a peak of 6.45 nF/cm² at 2.91 kHz. Surface-potential fluctuations of 40 meV, with the same ac surface potential assumed everywhere, lower the height to 0.273 e²D.

## Program and output

```python
"""Parallel conductance of a continuum of interface traps.

Result under test: for constant trap density D and capture coefficient c,
    Gp/omega = e^2 D ln(1+x^2)/(2x),   x = omega*tau,  tau = 1/(c*n0),
with one maximum at x = 1.980 of height 0.402 e^2 D.
n0: equilibrium surface electron density; f0: trap occupation;
u = (E - E_Fermi)/kT; a trap relaxes in the time f0*tau.
Capacitances are per area; Gp is parallel to the depletion capacitance.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw


def loss(x):
    """Derived Gp/omega in units of e^2 D."""
    return np.log1p(x * x) / (2 * x)


def find_peak(func):
    r = minimize_scalar(lambda y: -func(np.exp(y)), bounds=(-4, 5),
                        method="bounded", options={"xatol": 1e-10})
    return np.exp(r.x), -r.fun


def width_ratio(func):
    """Upper over lower frequency at half the peak height."""
    xp, h = find_peak(func)
    low = brentq(lambda x: func(x) - h / 2, 1e-3, xp)
    high = brentq(lambda x: func(x) - h / 2, xp, 1e3)
    return high / low


# Direct sum over trap energies of the linear response
STEP = 0.25
U = np.arange(-40, 40 + STEP / 2, STEP)
F = 1 / (1 + np.exp(U))
WEIGHT = F * (1 - F) * STEP


def energy_sum(x, density=1.0):
    """Complex trap capacitance over e^2 D; minus its imaginary part is the loss."""
    return np.sum(WEIGHT * density / (1 + 1j * x * F))


def simulate(x, u, weight, c_ox, c_dep, c_it, amplitude):
    """Step the nonlinear trap equations under a sinusoidal gate voltage.

    Time in tau, voltages in kT/e. Returns the complex gate capacitance
    Cm - i*Gm/omega from the fundamental of the gate charge.
    """
    f0 = 1 / (1 + np.exp(u))
    emission = np.exp(u)
    per_period = 400
    period = 2 * np.pi / x
    periods = int(np.ceil(16 / period)) + 1
    dt = period / per_period
    f, phi = f0.copy(), 0.0
    charge_sum, voltage_sum = 0j, 0j
    for k in range(1, periods * per_period + 1):
        v = amplitude * np.sin(x * k * dt)
        start = f + dt / 2 * (np.exp(phi) * (1 - f) - emission * f)
        for _ in range(4):
            n = np.exp(phi)
            f = (start + dt / 2 * n) / (1 + dt / 2 * (n + emission))
            phi = (c_ox * v - c_it * np.dot(weight, f - f0)) / (c_ox + c_dep)
        if k > (periods - 1) * per_period:
            phase = np.exp(-1j * x * k * dt)
            charge_sum += c_ox * (v - phi) * phase
            voltage_sum += v * phase
    return charge_sum / voltage_sum


def extract_loss(c_gate, c_ox):
    """Gp/omega from gate data, oxide capacitance removed."""
    g, c = -c_gate.imag, c_gate.real
    return g * c_ox**2 / (g**2 + (c_ox - c)**2)


# ---- Device parameters (rough typical values), lengths in cm ----
T = 300.0
doping = 1e16
bending = 0.20
oxide_nm = 10.0
trap_density = 1e11
cross_section = 1e-16
m_long, m_trans = 0.92, 0.19
k_si, k_ox = 11.7, 3.9
gap = 1.12
n_intrinsic = 1e10
e = sc.e
eps0 = sc.epsilon_0 / 100
vt = sc.k * T / e
m_cond = 3 / (1 / m_long + 2 / m_trans)


def surface_density(temp):
    return doping * np.exp(-bending * e / (sc.k * temp))


def mean_speed(temp):
    return 100 * np.sqrt(8 * sc.k * temp / (np.pi * m_cond * sc.m_e))


def capture_time(temp):
    return 1 / (cross_section * mean_speed(temp) * surface_density(temp))


n_s, speed, tau = surface_density(T), mean_speed(T), capture_time(T)
c_ox = k_ox * eps0 / (oxide_nm * 1e-7)
c_it = e * trap_density
eps_si = k_si * eps0


def depletion_charge(psi):
    return np.sqrt(2 * eps_si * e * doping * (psi - vt * (1 - np.exp(-psi / vt))))


q_dep = depletion_charge(bending)
c_dep = eps_si * e * doping * (1 - np.exp(-bending / vt)) / q_dep

# ---- Test: depletion charge and capacitance from integrated Poisson equation ----
debye = np.sqrt(eps_si * vt / (e * doping))


def poisson_charge(psi):
    def reached(s, y):
        return y[0] - psi / vt
    reached.terminal = True
    sol = solve_ivp(lambda s, y: [y[1], -np.expm1(-y[0])], (0, 60), [1e-4, 1e-4],
                    events=reached, rtol=1e-10, atol=1e-13)
    return eps_si * vt / debye * sol.y_events[0][0][1]


assert abs(poisson_charge(bending) / q_dep - 1) < 1e-5
dpsi = 2e-3
c_numeric = (poisson_charge(bending + dpsi) - poisson_charge(bending - dpsi)) / (2 * dpsi)
assert abs(c_numeric / c_dep - 1) < 1e-3

# ---- Test: energy sum against the logarithm and the arctangent ----
for x in (0.1, 0.7, 2.0, 9.0, 40.0):
    s = energy_sum(x)
    assert abs(-s.imag - loss(x)) < 1e-7
    assert abs(s.real - np.arctan(x) / x) < 1e-7

# ---- Test: position, height and uniqueness of the peak ----
w0 = lambertw(-2 * np.exp(-2), 0).real
x_peak = np.sqrt(-2 / w0 - 1)
height = x_peak / (1 + x_peak**2)
x_num, h_num = find_peak(lambda x: -energy_sum(x).imag)
assert abs(x_num - x_peak) < 1e-5 and abs(h_num - height) < 1e-8
scan = np.array([-energy_sum(x).imag for x in np.geomspace(1e-2, 1e3, 600)])
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1


# ---- Test: equal relaxation times for all traps give another peak ----
def equal_times(x):
    return -np.sum(WEIGHT / (1 + 1j * x)).imag


x_equal, h_equal = find_peak(equal_times)
assert abs(x_equal - 1) < 1e-5 and abs(h_equal - 0.5) < 1e-7
width_cont, width_equal = width_ratio(loss), width_ratio(equal_times)
assert width_cont > width_equal

# ---- Test: time-stepped nonlinear traps seen from the gate ----
u_sim = np.arange(-12, 12.1, 0.5)
w_sim = np.full(u_sim.size, 0.5)
worst = 0.0
for x in (0.5, x_peak, 8.0):
    c_gate = simulate(x, u_sim, w_sim, c_ox, c_dep, c_it, 0.02)
    g_sim = extract_loss(c_gate, c_ox) / c_it
    c_sim = ((1 / (1 / c_gate - 1 / c_ox)).real - c_dep) / c_it
    worst = max(worst, abs(g_sim / loss(x) - 1), abs(c_sim * x / np.arctan(x) - 1))
    if x == x_peak:
        gate_peak, small_signal = c_gate, g_sim
assert worst < 2e-3
# one trap level alone: relaxation time f0*tau
f_one = 1 / (1 + np.exp(1.0))
for x in (1.0, 1 / f_one, 8.0):
    c_gate = simulate(x, np.array([1.0]), np.array([1.0]), c_ox, c_dep, c_it, 0.02)
    expected = f_one * (1 - f_one) * x * f_one / (1 + (x * f_one)**2)
    assert abs(extract_loss(c_gate, c_ox) / c_it / expected - 1) < 2e-3

# ---- Energy window that supplies the loss at the peak ----
f_hi, f_lo = 1 / (1 + np.exp(-0.1 / vt)), 1 / (1 + np.exp(0.1 / vt))
share = quad(lambda f: x_peak * f / (1 + (x_peak * f)**2), f_lo, f_hi)[0] / height

# ---- Sizes of neglected effects ----
sigma_mev = 40.0
sigma = sigma_mev / 1000 / vt
shift = np.linspace(-8 * sigma, 8 * sigma, 801)
prob = np.exp(-shift**2 / (2 * sigma**2))
prob /= prob.sum()
x_fluc, h_fluc = find_peak(lambda x: np.sum(prob * loss(x * np.exp(-shift))))
assert x_fluc > x_peak and h_fluc < height

barrier, m_ox = 3.1, 0.4
kappa = np.sqrt(2 * m_ox * sc.m_e * barrier * e) / sc.hbar * 1e-9
depth_nm = 0.1
depths = (np.arange(400) + 0.5) / 400 * depth_nm
x_deep, h_deep = find_peak(lambda x: np.mean(loss(x * np.exp(2 * kappa * depths))))
assert x_deep < x_peak and h_deep < height
log_transmission = -2 * kappa * oxide_nm / np.log(10)

slope_ev = 0.2
tilt = np.exp(U * vt / slope_ev)
x_tilt, h_tilt = find_peak(lambda x: -energy_sum(x, tilt).imag)
assert x_tilt > x_peak

ac_mv = 25.0
c_large = simulate(x_peak, u_sim, w_sim, c_ox, c_dep, c_it, ac_mv / 1000 / vt)
large_change = extract_loss(c_large, c_ox) / c_it / small_signal - 1

hole_ratio = (n_intrinsic / n_s)**2
m_dos = 6**(2 / 3) * (m_long * m_trans**2)**(1 / 3)
n_band = 2 * (m_dos * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
degeneracy = n_s / (2**1.5 * n_band)
aniso = quad(lambda c: np.sqrt((1 - c * c) / m_trans + c * c / m_long), 0, 1)[0]
aniso_change = aniso * np.sqrt(m_cond) - 1
field = (q_dep + e * trap_density * gap) / (k_ox * eps0) / 1e6
T_hot = 400.0
freq = x_peak / (2 * np.pi * tau)
freq_hot = x_peak / (2 * np.pi * capture_time(T_hot))

# ---- Output ----
print(f"Peak position omega*tau: {x_peak:.4f}")
print(f"Peak height / (e^2 Dit): {height:.4f}")
print(f"Lambert value W0(-2 exp(-2)): {w0:.4f}")
print(f"Factor Dit e^2 / peak height: {1/height:.3f}")
print(f"Trap capacitance at peak / (e^2 Dit): {np.arctan(x_peak)/x_peak:.4f}")
print(f"Equal relaxation times: position {x_equal:.4f}, height {h_equal:.4f}")
print(f"Half-height frequency ratio, continuum: {width_cont:.1f}")
print(f"Half-height frequency ratio, equal times: {width_equal:.1f}")
print(f"Dit found / true if 1/2 is used: {height/h_equal:.3f}")
print(f"Largest relative deviation, time stepping: {worst:.1e}")
print(f"Input temperature: {T:.0f} K; kT: {vt:.5f} eV")
print(f"Input doping: {doping:.1e} cm^-3; band bending: {bending:.2f} eV")
print(f"Input oxide thickness: {oxide_nm:.0f} nm")
print(f"Input permittivities: silicon {k_si}, oxide {k_ox}")
print(f"Input Dit: {trap_density:.1e} eV^-1 cm^-2")
print(f"Input cross-section: {cross_section:.1e} cm^2")
print(f"Input masses: {m_long}, {m_trans} m_e; conductivity mass {m_cond:.3f} m_e")
print(f"Mean thermal speed: {speed:.3e} cm/s")
print(f"Surface electron density: {n_s:.3e} cm^-3")
print(f"Capture time tau: {tau*1e6:.1f} us")
print(f"Peak frequency: {freq/1e3:.3f} kHz")
print(f"e^2 Dit: {c_it*1e9:.2f} nF/cm^2")
print(f"Peak Gp/omega: {height*c_it*1e9:.3f} nF/cm^2")
print(f"Peak Gp/omega: {height*trap_density*1e-16:.3e} e^2 eV^-1 angstrom^-2")
print(f"Peak-point Gp: {height*c_it*2*np.pi*freq*1e6:.1f} uS/cm^2")
print(f"Oxide capacitance: {c_ox*1e9:.1f} nF/cm^2")
print(f"Depletion capacitance: {c_dep*1e9:.2f} nF/cm^2")
print(f"Gate Gm/omega at that frequency: {-gate_peak.imag*1e9:.3f} nF/cm^2")
print(f"Gate Cm at that frequency: {gate_peak.real*1e9:.2f} nF/cm^2")
print(f"Gp/omega recovered: {extract_loss(gate_peak, c_ox)*1e9:.3f} nF/cm^2")
print(f"Share of loss within 0.1 eV of Fermi level: {100*share:.1f} %")
print(f"Fluctuation, standard deviation: {sigma_mev:.0f} meV")
print(f"  position {x_fluc:.3f}, height {h_fluc:.4f}, found/true Dit {h_fluc/height:.3f}")
print(f"Traps spread to depth: {depth_nm:.1f} nm; decay constant {kappa:.2f} nm^-1")
print(f"  barrier {barrier} eV, oxide mass {m_ox} m_e")
print(f"  position {x_deep:.3f}, height {h_deep:.4f}")
print(f"Dit growing e-fold per {slope_ev} eV: position {x_tilt:.3f}, height {h_tilt:.4f}")
print(f"Gate ac amplitude {ac_mv:.0f} mV: change of Gp/omega {100*large_change:.2f} %")
print(f"Input intrinsic density: {n_intrinsic:.1e} cm^-3")
print(f"Surface hole/electron density ratio: {hole_ratio:.1e}")
print(f"Degeneracy correction to dn/n: {degeneracy:.1e}")
print(f"Anisotropic mass, change of mean speed: {100*aniso_change:.1f} %")
print(f"Oxide field, depletion plus full-gap ({gap} eV) trap charge: {field:.3f} MV/cm")
print(f"log10 of tunnelling factor through oxide: {log_transmission:.0f}")
print(f"Peak frequency at {T_hot:.0f} K, same bending, holes neglected: {freq_hot/1e3:.1f} kHz")
print("all good")
```

Printed output:

```
Peak position omega*tau: 1.9803
Peak height / (e^2 Dit): 0.4024
Lambert value W0(-2 exp(-2)): -0.4064
Factor Dit e^2 / peak height: 2.485
Trap capacitance at peak / (e^2 Dit): 0.5571
Equal relaxation times: position 1.0000, height 0.5000
Half-height frequency ratio, continuum: 28.7
Half-height frequency ratio, equal times: 13.9
Dit found / true if 1/2 is used: 0.805
Largest relative deviation, time stepping: 2.9e-05
Input temperature: 300 K; kT: 0.02585 eV
Input doping: 1.0e+16 cm^-3; band bending: 0.20 eV
Input oxide thickness: 10 nm
Input permittivities: silicon 11.7, oxide 3.9
Input Dit: 1.0e+11 eV^-1 cm^-2
Input cross-section: 1.0e-16 cm^2
Input masses: 0.92, 0.19 m_e; conductivity mass 0.258 m_e
Mean thermal speed: 2.117e+07 cm/s
Surface electron density: 4.367e+12 cm^-3
Capture time tau: 108.2 us
Peak frequency: 2.914 kHz
e^2 Dit: 16.02 nF/cm^2
Peak Gp/omega: 6.447 nF/cm^2
Peak Gp/omega: 4.024e-06 e^2 eV^-1 angstrom^-2
Peak-point Gp: 118.0 uS/cm^2
Oxide capacitance: 345.3 nF/cm^2
Depletion capacitance: 69.00 nF/cm^2
Gate Gm/omega at that frequency: 4.290 nF/cm^2
Gate Cm at that frequency: 63.64 nF/cm^2
Gp/omega recovered: 6.447 nF/cm^2
Share of loss within 0.1 eV of Fermi level: 97.8 %
Fluctuation, standard deviation: 40 meV
  position 2.349, height 0.2730, found/true Dit 0.678
Traps spread to depth: 0.1 nm; decay constant 5.70 nm^-1
  barrier 3.1 eV, oxide mass 0.4 m_e
  position 1.149, height 0.3900
Dit growing e-fold per 0.2 eV: position 2.283, height 0.3927
Gate ac amplitude 25 mV: change of Gp/omega -5.37 %
Input intrinsic density: 1.0e+10 cm^-3
Surface hole/electron density ratio: 5.2e-06
Degeneracy correction to dn/n: 5.6e-08
Anisotropic mass, change of mean speed: -1.6 %
Oxide field, depletion plus full-gap (1.12 eV) trap charge: 0.122 MV/cm
log10 of tunnelling factor through oxide: -50
Peak frequency at 400 K, same bending, holes neglected: 23.3 kHz
all good
```
